**Gaussian-barrier average against capped barriers and a resistor network**

For barriers with Gaussian mean φ₀ and width s, the averaged factor A = exp(−φ₀/kT + s²/2(kT)²) has its minimum at kT* = s²/φ₀, where k is Boltzmann's constant and T the temperature. The program asserts that numerical evaluation reproduces A, its dominant barrier φ₀ − s²/kT, its slope and the share carried by negative barriers, which is one half at T*. It also asserts that the average falls on cooling, over the temperatures scanned, once negative barriers are capped, and also when tunnelling is included. For square resistor networks it asserts duality on one sample, a mean log conductance of −φ₀/kT within four standard errors, and an activation energy equal to the power-weighted barrier. With φ₀ = 0.06 eV and s = 0.02 eV, the output gives T* = 77.4 K. Between T* and 50 K the Gaussian-average mobility rises from 0.56 to 2.1 cm²/Vs, while the network mobility falls from 0.0062 to 0.000045 cm²/Vs. With the exponential band tail assumed here, which has an edge density of 5×10¹⁹ cm⁻³ eV⁻¹ and an energy of 0.02 eV and traps carriers, the minimum of the predicted conductivity moves to 42 K.

## Numerical check

```python
"""
Why the Gaussian-barrier average fails on cooling.

Result under test: for barriers phi with Gaussian mean phi0 and width s,
  A = <exp(-phi/kT)> = exp(-phi0/kT + s^2/(2 (kT)^2)),
its dominant barrier is phi* = phi0 - s^2/kT, and A has its minimum at
kT* = s^2/phi0. Below kT* A rises on cooling and is carried mostly by
negative barriers. Over the temperatures tested, the capped average,
the tunnelling average and the typical conductance of a square resistor
network all fall on cooling.
Symbols: beta = 1/kT; capped factor = min(1, exp(-beta phi));
G = conductance of a square network of links exp(-beta phi).
Energies in eV, lengths in nm, densities in cm^-3, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.special import expit
from scipy.stats import norm

KB = const.k / const.e
HBAR2_OVER_ME = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2

# Round model parameters in the rough regime of an amorphous SnO2 channel
phi0, s = 0.06, 0.02
mobility_free = 50.0
patch_width = 10.0
mass = 0.3
density = 1e17
tail_edge_density, tail_energy = 5e19, 0.02
drain_field = 0.01  # MV/cm

kT_star = s**2 / phi0
T_star = kT_star / KB
temperatures = [300.0, 150.0, T_star, 50.0]

NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def integrate(function, low, high):
    x = 0.5 * (high - low) * NODES + 0.5 * (high + low)
    return 0.5 * (high - low) * np.sum(WEIGHTS * function(x))


def weight(phi, kT):
    return norm.pdf(phi, phi0, s) * np.exp(-phi / kT)


LOW, HIGH = phi0 - 22 * s, phi0 + 22 * s


def average_numeric(kT):
    return integrate(lambda p: weight(p, kT), LOW, HIGH)


def average_formula(kT):
    return np.exp(-phi0 / kT + s**2 / (2 * kT**2))


def dominant_barrier(kT):
    return phi0 - s**2 / kT


def capped_numeric(kT):
    below = integrate(lambda p: norm.pdf(p, phi0, s), LOW, 0.0)
    return below + integrate(lambda p: weight(p, kT), 0.0, HIGH)


def capped_formula(kT):
    return (norm.cdf(-phi0 / s)
            + average_formula(kT) * norm.cdf(dominant_barrier(kT) / s))


# --- The average, its dominant barrier, slope and negative share ---
negative_share = {}
for T in temperatures + [T_star / 2]:
    kT = KB * T
    numeric = average_numeric(kT)
    assert abs(numeric / average_formula(kT) - 1) < 1e-8
    grid = np.linspace(phi0 - 12 * s, phi0 + 5 * s, 170001)
    peak = grid[np.argmax(weight(grid, kT))]
    assert abs(peak - dominant_barrier(kT)) < 5e-6
    beta, step = 1 / kT, 1e-3 / kT
    slope = -(np.log(average_numeric(1 / (beta + step)))
              - np.log(average_numeric(1 / (beta - step)))) / (2 * step)
    assert abs(slope - dominant_barrier(kT)) < 1e-7
    share = integrate(lambda p: weight(p, kT), LOW, 0.0) / numeric
    assert abs(share - norm.cdf(-dominant_barrier(kT) / s)) < 1e-8
    negative_share[T] = share
    assert abs(capped_numeric(kT) / capped_formula(kT) - 1) < 1e-8

found = minimize_scalar(lambda x: np.log(average_numeric(x)),
                        bounds=(0.4 * kT_star, 3 * kT_star),
                        method="bounded", options={"xatol": 1e-10})
assert abs(found.x / kT_star - 1) < 1e-5
assert abs(average_numeric(kT_star / 2) - 1) < 1e-8
assert abs(negative_share[T_star] - 0.5) < 1e-8
scan = np.linspace(25, 400, 60)
assert np.all(np.diff([capped_numeric(KB * T) for T in scan]) > 0)


# --- Semiclassical tunnelling, truncated inverted parabola of fixed width ---
def quantum_energy(phi, width):
    return 2 / width * np.sqrt(2 * phi * HBAR2_OVER_ME / mass)


E_NODES, E_WEIGHTS = np.polynomial.legendre.leggauss(1000)


def tunnelling_factor(phi, kT, width):
    phi = np.atleast_1d(phi)[:, None]
    top = phi.max() + 40 * kT
    energy = 0.5 * top * (E_NODES + 1)
    slope_arg = 2 * np.pi * (energy - phi) / quantum_energy(phi, width)
    integrand = expit(slope_arg) * np.exp(-energy / kT) / kT
    return 0.5 * top * integrand @ E_WEIGHTS


def tunnelling_average(kT):
    def contribution(p):
        return norm.pdf(p, phi0, s) * tunnelling_factor(p, kT, patch_width)
    return norm.cdf(-phi0 / s) + integrate(contribution, 0, phi0 + 8 * s)


# A wide barrier must give the known parabolic-barrier correction x/sin(x)
x_wide = quantum_energy(phi0, 20.0) / (2 * kT_star)
wide = tunnelling_factor(phi0, kT_star, 20.0)[0] * np.exp(phi0 / kT_star)
assert abs(wide / (x_wide / np.sin(x_wide)) - 1) < 1e-3
tunnel_scan = [tunnelling_average(KB * T) for T in (30, 50, 77, 120, 200, 300)]
assert np.all(np.diff(tunnel_scan) > 0) and max(tunnel_scan) < 1
tunnel_gain = {T: tunnelling_factor(phi0, KB * T, patch_width)[0]
               * np.exp(phi0 / (KB * T)) for T in (300.0, T_star)}


# --- Square resistor network between two electrodes ---
def solve_network(along, across):
    """along: (N+1, N+1) links in the field direction; across: (N, N)."""
    rows, cols = along.shape[0], along.shape[1] - 1
    diagonal = along[:, :-1] + along[:, 1:]
    diagonal[:-1] += across
    diagonal[1:] += across
    side = np.zeros((rows, cols))
    side[:, :-1] = along[:, 1:-1]
    side = side.ravel()[:-1]
    down = across.ravel()
    matrix = diags([diagonal.ravel(), -side, -side, -down, -down],
                   [0, 1, -1, cols, -cols], format="csc")
    source = np.zeros((rows, cols))
    source[:, 0] = along[:, 0]
    volts = spsolve(matrix, source.ravel()).reshape(rows, cols)
    padded = np.hstack([np.ones((rows, 1)), volts, np.zeros((rows, 1))])
    power_along = along * np.diff(padded, axis=1)**2
    power_across = across * np.diff(volts, axis=0)**2
    total = power_along.sum() + power_across.sum()
    current_out = np.sum(along[:, -1] * volts[:, -1])
    assert abs(current_out / total - 1) < 1e-6
    return total, power_along, power_across


def draw_barriers(rng, size):
    return (phi0 + s * rng.standard_normal((size + 1, size + 1)),
            phi0 + s * rng.standard_normal((size, size)))


def network(barriers, kT, cap=False):
    if cap:
        barriers = [np.maximum(b, 0) for b in barriers]
    return solve_network(*[np.exp(-b / kT) for b in barriers])


def mean_and_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


rng = np.random.default_rng(7)
size, samples = 40, 40
ensemble = [draw_barriers(rng, size) for _ in range(samples)]

# Duality on one sample, with no statistics involved
links = [np.exp(-(b - phi0) / kT_star) for b in ensemble[0]]
primal = solve_network(*links)[0]
dual = solve_network(1 / links[0].T, 1 / links[1].T)[0]
assert abs(primal * dual - 1) < 1e-6

log_capped, log_error, cap_change = {}, {}, {}
for T in temperatures:
    kT = KB * T
    raw = np.log([network(b, kT)[0] for b in ensemble])
    capped = np.log([network(b, kT, True)[0] for b in ensemble])
    centre, error = mean_and_error(raw + phi0 / kT)
    assert abs(centre) < 4 * error
    log_capped[T], log_error[T] = mean_and_error(capped)
    cap_change[T] = np.mean(capped - raw)
    assert np.log(capped_formula(kT)) > log_capped[T]
assert np.all(np.diff([log_capped[T] for T in temperatures]) < 0)
average_cap_change = np.log(capped_formula(kT_star) / average_formula(kT_star))
assert abs(cap_change[T_star]) < 0.1 * abs(average_cap_change)

# Power-weighted barrier is the activation energy of the network
seen_barriers, power_shares = [], []
for barriers in ensemble:
    total, p_along, p_across = network(barriers, kT_star)
    seen_barriers.append((np.sum(p_along * barriers[0])
                          + np.sum(p_across * barriers[1])) / total)
    power_shares.append((p_along[barriers[0] < 0].sum()
                         + p_across[barriers[1] < 0].sum()) / total)
beta, step = 1 / kT_star, 1e-3 / kT_star
difference = -(np.log(network(ensemble[0], 1 / (beta + step))[0])
               - np.log(network(ensemble[0], 1 / (beta - step))[0])) / (2 * step)
assert abs(difference - seen_barriers[0]) < 1e-5
seen, seen_error = mean_and_error(seen_barriers)
assert abs(seen - phi0) < 4 * seen_error
assert np.mean(power_shares) < 0.05

small = [np.log(network(draw_barriers(rng, 20), kT_star, True)[0])
         for _ in range(80)]
small_mean, small_error = mean_and_error(small)
size_shift = log_capped[T_star] - small_mean
shift_error = np.hypot(small_error, log_error[T_star])
assert abs(size_shift) < 4 * shift_error


# --- Degeneracy and trapping in an exponential tail ---
def band_density(fermi, kT):
    prefactor = (2 * mass / HBAR2_OVER_ME)**1.5 / (2 * np.pi**2) * 1e21
    top = np.sqrt(0.3 + 45 * kT)
    return prefactor * integrate(
        lambda u: 2 * u**2 * expit((fermi - u**2) / kT), 0, top)


def tail_density(fermi, kT):
    return integrate(lambda e: tail_edge_density * np.exp(e / tail_energy)
                     * expit((fermi - e) / kT), -0.5, 0)


def effective_density(kT):
    return 2 * (mass * kT / (2 * np.pi * HBAR2_OVER_ME))**1.5 * 1e21


def mobile_density(kT):
    fermi = brentq(lambda f: band_density(f, kT) + tail_density(f, kT)
                   - density, -0.7, 0.3, xtol=1e-14)
    return band_density(fermi, kT)


kT_room = KB * 300
dilute = band_density(-0.4, kT_room) * np.exp(0.4 / kT_room)
assert abs(dilute / effective_density(kT_room) - 1) < 1e-5
turn = minimize_scalar(
    lambda T: np.log(mobile_density(KB * T) * average_numeric(KB * T)),
    bounds=(22, 200), method="bounded", options={"xatol": 1e-6})
T_turn = turn.x
beta_turn = 1 / (KB * T_turn)
step = 1e-3 * beta_turn
activation = -(np.log(mobile_density(1 / (beta_turn + step)))
               - np.log(mobile_density(1 / (beta_turn - step)))) / (2 * step)
assert abs(KB * T_turn * (phi0 + activation) / s**2 - 1) < 1e-3
assert 23 < T_turn < T_star

field_drop = drain_field * 0.1 * patch_width / 2

# --- Printed numbers ---
print(f"mean barrier phi0 = {phi0:.3f} eV")
print(f"barrier width s = {s:.3f} eV")
print(f"barrier-free mobility = {mobility_free:.1f} cm2/Vs")
print(f"patch width = {patch_width:.1f} nm; mass = {mass:.2f} m_e")
print(f"total carrier density = {density:.1e} cm^-3")
print(f"kT* = {kT_star:.6f} eV; T* = {T_star:.2f} K")
print(f"numerical minimum of average = {found.x / KB:.2f} K")
print(f"average at T* = {average_numeric(kT_star):.5f}")
print(f"T*/2 = {T_star / 2:.2f} K; average there = "
      f"{average_numeric(kT_star / 2):.5f}")
print(f"fraction of barriers below zero = {norm.cdf(-phi0 / s):.5f}")
for T in temperatures:
    kT = KB * T
    print(f"T = {T:.2f} K: kT = {kT:.6f} eV; s/kT = {s / kT:.3f}")
    print(f"  dominant barrier = {dominant_barrier(kT):.5f} eV")
    print(f"  negative-barrier share = {negative_share[T]:.5f}")
    print(f"  Gaussian-average mobility = "
          f"{mobility_free * average_numeric(kT):.4g} cm2/Vs")
    print(f"  capped-average mobility = "
          f"{mobility_free * capped_numeric(kT):.4g} cm2/Vs")
    print(f"  network mobility (log mean) = "
          f"{mobility_free * np.exp(log_capped[T]):.4g} cm2/Vs")
    print(f"  standard error of ln G = {log_error[T]:.3f}")
print(f"network: N = {size}, samples = {samples}")
print(f"network barrier at T* = {seen:.5f} +- {seen_error:.5f} eV")
print(f"network power share, phi<0, at T* = {np.mean(power_shares):.2e}")
print(f"cap changes ln G at T* by {cap_change[T_star]:.2e}")
print(f"cap changes ln average at T* by {average_cap_change:.4f}")
print(f"ln G shift, N=20 to 40, at T* = {size_shift:.3f} +- {shift_error:.3f}")
print(f"semiclassical tunnelling gain at phi0, 300 K = {tunnel_gain[300.0]:.3f}")
print(f"semiclassical tunnelling gain at phi0, T* = {tunnel_gain[T_star]:.3f}")
print(f"density / band effective density, 300 K = "
      f"{density / effective_density(kT_room):.4f}")
print(f"density / band effective density, T* = "
      f"{density / effective_density(kT_star):.4f}")
print(f"drain field = {drain_field:.3f} MV/cm; barrier drop = "
      f"{field_drop:.4f} eV")
print(f"field gain of the forward rate alone at T* = {np.exp(field_drop / kT_star):.3f}")
print(f"tail: edge density = {tail_edge_density:.1e} cm^-3 eV^-1; "
      f"energy = {tail_energy:.3f} eV")
print(f"mobile fraction with tail, 300 K = "
      f"{mobile_density(kT_room) / density:.4f}")
print(f"mobile fraction with tail, T* = "
      f"{mobile_density(kT_star) / density:.4f}")
print(f"conductivity minimum with tail = {T_turn:.2f} K")
print(f"density activation energy there = {activation:.5f} eV")
print("no test failed")
```

Running it gives:

```
mean barrier phi0 = 0.060 eV
barrier width s = 0.020 eV
barrier-free mobility = 50.0 cm2/Vs
patch width = 10.0 nm; mass = 0.30 m_e
total carrier density = 1.0e+17 cm^-3
kT* = 0.006667 eV; T* = 77.36 K
numerical minimum of average = 77.36 K
average at T* = 0.01111
T*/2 = 38.68 K; average there = 1.00000
fraction of barriers below zero = 0.00135
T = 300.00 K: kT = 0.025852 eV; s/kT = 0.774
  dominant barrier = 0.04453 eV
  negative-barrier share = 0.01299
  Gaussian-average mobility = 6.622 cm2/Vs
  capped-average mobility = 6.603 cm2/Vs
  network mobility (log mean) = 4.917 cm2/Vs
  standard error of ln G = 0.003
T = 150.00 K: kT = 0.012926 eV; s/kT = 1.547
  dominant barrier = 0.02905 eV
  negative-barrier share = 0.07315
  Gaussian-average mobility = 1.596 cm2/Vs
  capped-average mobility = 1.546 cm2/Vs
  network mobility (log mean) = 0.4839 cm2/Vs
  standard error of ln G = 0.006
T = 77.36 K: kT = 0.006667 eV; s/kT = 3.000
  dominant barrier = 0.00000 eV
  negative-barrier share = 0.50000
  Gaussian-average mobility = 0.5554 cm2/Vs
  capped-average mobility = 0.3452 cm2/Vs
  network mobility (log mean) = 0.006214 cm2/Vs
  standard error of ln G = 0.012
T = 50.00 K: kT = 0.004309 eV; s/kT = 4.642
  dominant barrier = -0.03284 eV
  negative-barrier share = 0.94969
  Gaussian-average mobility = 2.138 cm2/Vs
  capped-average mobility = 0.1751 cm2/Vs
  network mobility (log mean) = 4.497e-05 cm2/Vs
  standard error of ln G = 0.019
network: N = 40, samples = 40
network barrier at T* = 0.06000 +- 0.00010 eV
network power share, phi<0, at T* = 1.17e-06
cap changes ln G at T* by -9.03e-07
cap changes ln average at T* by -0.4756
ln G shift, N=20 to 40, at T* = 0.033 +- 0.022
semiclassical tunnelling gain at phi0, 300 K = 1.080
semiclassical tunnelling gain at phi0, T* = 4.414
density / band effective density, 300 K = 0.0243
density / band effective density, T* = 0.1852
drain field = 0.010 MV/cm; barrier drop = 0.0050 eV
field gain of the forward rate alone at T* = 2.117
tail: edge density = 5.0e+19 cm^-3 eV^-1; energy = 0.020 eV
mobile fraction with tail, 300 K = 0.5797
mobile fraction with tail, T* = 0.0031
conductivity minimum with tail = 42.06 K
density activation energy there = 0.05037 eV
no test failed
```
